# Which capacitance sets the threshold shift of a charge-trap cell?

**Question**

I am stuck on an exercise about a charge-trap memory cell. From top to bottom, the cell has a metal gate, 8 nm of blocking silicon dioxide, a trap layer, a tunnel oxide and a p-type semiconductor body. A sheet of $5\times10^{12}$ trapped electrons per square centimetre lies beneath the blocking oxide. I have to show that it shifts the threshold by about 1.9 V.

I understand that I should divide a charge by a capacitance, but I don't see which capacitance. The gate controls the channel through the whole stack, so why would the blocking oxide alone matter? And the trapped electrons attract positive charge both in the gate and in the body. Shouldn't only part of the trapped charge count? The exercise says nothing about the tunnel oxide or the doping, so I can't work out how the charge is shared.

**Answer**

The missing data are not needed, because a threshold shift compares two situations with the same state of the body. The sharing you describe is real, but it belongs to a different comparison, in which the gate voltage is held fixed.

**Setting up**

Take the cell as planar and the sheet as uniform, lying directly at the lower face of the blocking oxide. The trapped charge stays in place while the cell is read. Volts, nanometres and SI capacitances are more natural here than atomic units.

Let $z$ run from the gate down into the body, and let $\phi(z)$ be the electrostatic potential, with $\phi=0$ deep in the body. The displacement is

$$D=-\varepsilon\,\frac{d\phi}{dz},$$

so it is positive when it points from the gate towards the body. The symbols are:

- $q>0$, the elementary charge, and $N$, the number of trapped electrons per area;
- $d$ and $\varepsilon_{ox}$, the thickness and absolute permittivity of the blocking oxide;
- $t_1,\varepsilon_1$ for the trap layer and $t_2,\varepsilon_2$ for the tunnel oxide;
- $\psi_s$, the potential at the body surface.

I measure the gate voltage $V_G$ from the flat-band condition of the empty cell, so that $\phi(0)=V_G$. This subtracts a constant work-function difference, which is the same with and without trapped charge.

Threshold means that the body has reached a prescribed state. I take the usual criterion $\psi_s=\psi_T$, where $\psi_T$ is twice the bulk Fermi potential.

**Step 1: the surface potential fixes the field entering the body**

In the body, the charge density $\rho$ is due to holes, electrons and ionized acceptors. In equilibrium and for uniform doping it depends on position through the local potential alone, so Poisson's equation reads

$$\varepsilon_b\,\frac{d^2\phi}{dz^2}=-\rho(\phi),$$

with $\varepsilon_b$ the permittivity of the body. Multiply both sides by $d\phi/dz$. The left side becomes a total derivative:

$$\frac{d}{dz}\left[\frac{\varepsilon_b}{2}\left(\frac{d\phi}{dz}\right)^2\right]=-\rho(\phi)\,\frac{d\phi}{dz}.$$

Integrate from the deep body, where $\phi$ and $d\phi/dz$ both vanish, up to the surface:

$$\frac{\varepsilon_b}{2}\left(\frac{d\phi}{dz}\right)_s^2=-\int_0^{\psi_s}\rho(\phi)\,d\phi .$$

For $\psi_s>0$ holes are repelled and electrons attracted, so $\rho<0$ and the right side is positive. The potential falls on going into the body, so $D$ is positive there. With $D_s=-\varepsilon_b(d\phi/dz)_s$,

$$D_s=\sqrt{-2\varepsilon_b\int_0^{\psi_s}\rho(\phi)\,d\phi}.$$

The trapped density $N$ does not appear. Once $\psi_s=\psi_T$ is prescribed, $D_s$ has a definite value $D_T$, the same for the empty and the charged cell. So has the body charge per area: by Gauss's law it equals the displacement leaving at the deep end minus that entering at the surface, $0-D_T=-D_T$.

**Step 2: Gauss's law across the sheet**

With no other charge in the insulators, $D$ equals $D_T$ all the way from the body surface up to the sheet. The sheet carries the charge $-qN$ per area. For a thin box around it, the displacement leaving below minus that entering above equals the enclosed charge:

$$D_{\text{below}}-D_{\text{above}}=-qN .$$

Since $D_{\text{below}}=D_T$,

$$D_{\text{above}}=D_T+qN .$$

The field in the blocking oxide therefore rises by $qN/\varepsilon_{ox}$, while the fields below the sheet keep their values.

**Step 3: adding the voltages**

The gate voltage is the surface potential plus the drops across the three insulators. In each of them the field is uniform, so a drop is $D$ times thickness over permittivity:

$$V_T(N)=\psi_T+D_T\left(\frac{t_2}{\varepsilon_2}+\frac{t_1}{\varepsilon_1}\right)+(D_T+qN)\,\frac{d}{\varepsilon_{ox}} .$$

For empty traps,

$$V_T(0)=\psi_T+D_T\left(\frac{t_2}{\varepsilon_2}+\frac{t_1}{\varepsilon_1}\right)+D_T\,\frac{d}{\varepsilon_{ox}} .$$

On subtraction, every term without $N$ cancels:

$$\boxed{\Delta V_T=V_T(N)-V_T(0)=\frac{qNd}{\varepsilon_{ox}}=\frac{qN}{C_{ox}},\qquad C_{ox}=\frac{\varepsilon_{ox}}{d}}$$

The shift is positive: trapped electrons make a more positive gate voltage necessary. Other fixed charges in the insulators would add terms to both thresholds, but the same terms, so they would cancel too.

**Step 4: the numbers**

The trapped density is $5\times10^{12}\ \mathrm{cm^{-2}}=5\times10^{16}\ \mathrm{m^{-2}}$, so the magnitude of the charge per area is

$$qN=(1.602\times10^{-19}\ \mathrm C)(5\times10^{16}\ \mathrm{m^{-2}})=8.01\times10^{-3}\ \mathrm{C/m^2}.$$

With relative permittivity 3.9 for silicon dioxide,

$$C_{ox}=\frac{3.9\times8.854\times10^{-12}\ \mathrm{F/m}}{8\times10^{-9}\ \mathrm m}=4.316\times10^{-3}\ \mathrm{F/m^2}.$$

Hence

$$\Delta V_T=\frac{8.01\times10^{-3}}{4.316\times10^{-3}}\ \mathrm V\approx1.86\ \mathrm V,$$

which is the 1.9 V of the exercise. The shift is proportional to both $N$ and $d$: each $10^{12}$ electrons per $\mathrm{cm^2}$ contributes 0.37 V under this oxide. As $d\to0$ the shift vanishes, because the compensating charge on the gate then lies right next to the trapped charge.

**A complete cell as a check**

To see the cancellation at work, fill in the missing data with round model values: a 6 nm trap layer of relative permittivity 7, a 4 nm tunnel oxide, and a body of relative permittivity 12 with $10^{17}$ acceptors and an intrinsic density of $10^{10}$ per $\mathrm{cm^3}$, at 300 K. This gives $\psi_T=0.833$ V. I solved the nonlinear Poisson equation through the whole stack and searched for the gate voltage at which $\psi_s=\psi_T$:

- Empty traps: $V_T=1.582$ V.
- Charged sheet: $V_T=3.438$ V.

The difference is 1.856 V, as the formula says. Changing the tunnel oxide to 7 nm, the trap layer to 10 nm, or the doping to $10^{16}$ or $10^{18}\ \mathrm{cm^{-3}}$ moves the empty-cell threshold but leaves the shift at 1.856 V. The numerical output lists these cases.

**What happened to the sharing?**

Your picture describes what happens if the gate stays at the old threshold, 1.582 V, while the traps are filled. In the model cell the gate then supplies 73% of the compensating positive charge and the body 27%. The surface potential falls from $0.833$ V to $-0.045$ V, so the body goes from threshold to slight accumulation.

These shares do depend on the rest of the stack. Write the voltage sum for a general $\psi_s$ and $D_s$, and require that the total not change when the sheet is added:

$$0=\Delta\psi_s+\Delta D_s\left(\frac{t_2}{\varepsilon_2}+\frac{t_1}{\varepsilon_1}+\frac{d}{\varepsilon_{ox}}\right)+\frac{qNd}{\varepsilon_{ox}} .$$

The body charge is $-D_s$, so it changes by

$$-\Delta D_s=\frac{qNd/\varepsilon_{ox}+\Delta\psi_s}{t_2/\varepsilon_2+t_1/\varepsilon_1+d/\varepsilon_{ox}} .$$

Here $\Delta\psi_s=-0.045-0.833=-0.878$ V, so the numerator is $1.856-0.878=0.978$ V. The denominator is

$$\frac{(4/3.9+6/7+8/3.9)\times10^{-9}\ \mathrm m}{8.854\times10^{-12}\ \mathrm{F/m}}=444\ \mathrm{m^2/F}.$$

The body charge therefore rises by $0.978/444=2.20\times10^{-3}\ \mathrm{C/m^2}$, which is 27% of $8.01\times10^{-3}\ \mathrm{C/m^2}$.

Now raise the gate voltage until the body is back at threshold. Its charge returns to $-D_T$, so its share of the compensating charge goes to zero and the gate carries all of $+qN$. The sheet and this extra gate charge form a parallel-plate capacitor with the blocking oxide between the plates. Its voltage is the threshold shift, which is why $C_{ox}$ is the right capacitance.

**Does the choice of threshold criterion matter?**

Not if the criterion refers to the state of the body. Steps 1 to 3 hold for any prescribed $\psi_s$, not just $\psi_T$ (for $\psi_s<0$ the root in Step 1 takes the negative sign). Each body state is therefore reached at a gate voltage higher by the same $qN/C_{ox}$, and the whole curve of channel electrons against gate voltage moves sideways without changing shape. In the model cell, the empty device at 1.500 V and the charged device at 3.356 V both have $2.60\times10^{9}$ channel electrons per $\mathrm{cm^2}$. A threshold defined by a chosen channel density shifts by the same amount.

**What "beneath" has to mean**

The result needs the electrons to sit directly under the blocking oxide. Suppose instead that the sheet lies a distance $x$ down inside the trap layer. At threshold the raised displacement $D_T+qN$ then also crosses this thickness $x$, which adds a voltage:

$$\Delta V_T(x)=qN\left(\frac{d}{\varepsilon_{ox}}+\frac{x}{\varepsilon_1}\right).$$

For a sheet at the bottom of the trap layer, $x=t_1$, and the added term is

$$\frac{qNt_1}{\varepsilon_1}=\frac{(8.01\times10^{-3})(6\times10^{-9})}{7\times8.854\times10^{-12}}\ \mathrm V=0.78\ \mathrm V,$$

for a total of 2.63 V.

If the same number of electrons is spread evenly through the trap layer, a slice $dx$ holds $N\,dx/t_1$ of them. At a fixed body state the insulator voltages are linear in the trapped charge, so the slices add:

$$\Delta V_T=\int_0^{t_1}\frac{qN}{t_1}\left(\frac{d}{\varepsilon_{ox}}+\frac{x}{\varepsilon_1}\right)dx=qN\left(\frac{d}{\varepsilon_{ox}}+\frac{t_1}{2\varepsilon_1}\right).$$

The added term is half of the previous one, 0.39 V, and the shift becomes 2.24 V. The full Poisson solution gives the same values for both placements. A measured shift therefore does not determine $N$ unless the depth of the charge is known.

**Where the formula stops applying**

At threshold, the sheet raises the field in the blocking oxide by $1.856\ \mathrm V/8\ \mathrm{nm}=0.23$ V/nm. If this makes charge leak through the oxide during reading, $N$ is no longer constant and the comparison fails. If the gate is a semiconductor that can be depleted, the extra gate charge changes the voltage drop inside the gate, and that change must be added. In a cylindrical cell the field varies with radius across the blocking oxide, so the drop is no longer field times thickness. And if the trapped density varies along the channel, different parts of the channel reach threshold at different gate voltages, so one number no longer describes the cell.

## Computed values

```
elementary charge: 1.602177e-19 C
vacuum permittivity: 8.854188e-12 F/m
trapped density N: 5.00e+12 cm^-2
blocking oxide thickness d: 8.0 nm
relative permittivities: oxide 3.9, trap 7.0, body 12.0
trap layer: 6.0 nm; tunnel oxide: 4.0 nm
body doping: 1.0e+17 cm^-3
intrinsic density: 1.0e+10 cm^-3
temperature: 300 K; thermal voltage: 0.02585 V
trapped charge per area, magnitude: 8.0109e-03 C/m^2
blocking capacitance per area: 4.3164e-03 F/m^2
threshold shift, formula: 1.8559 V
shift per 1e12 cm^-2: 0.3712 V
surface potential at threshold: 0.8334 V
threshold, empty traps, Poisson solver: 1.5818 V
threshold, empty traps, first integral: 1.5818 V
threshold, charged sheet, Poisson solver: 3.4377 V
threshold shift, Poisson solver: 1.8559 V
field rise in blocking oxide at threshold: 0.2320 V/nm
change of drop below sheet at threshold: 3.8e-12 V
tunnel oxide 7 nm: empty threshold 1.7281 V, shift 1.8559 V
trap layer 10 nm: empty threshold 1.6905 V, shift 1.8559 V
doping 1e16 cm^-3: empty threshold 0.9334 V, shift 1.8559 V
doping 1e18 cm^-3: empty threshold 3.4826 V, shift 1.8559 V
N = 2e12 cm^-2, d = 5 nm: empty threshold 1.4355 V, shift 0.4640 V
channel electrons: empty cell, then charged cell at shifted voltage
  1.00 V: 1.2410e+04 cm^-2; 2.8559 V: 1.2410e+04 cm^-2
  1.50 V: 2.5969e+09 cm^-2; 3.3559 V: 2.5969e+09 cm^-2
  2.00 V: 4.2789e+11 cm^-2; 3.8559 V: 4.2789e+11 cm^-2
  3.00 V: 1.7502e+12 cm^-2; 4.8559 V: 1.7502e+12 cm^-2
gate share of compensating charge, at threshold: 1.0000
gate share, gate held at empty threshold: 0.7254
body share, gate held at empty threshold: 0.2746
surface potential then: -0.0453 V
shift, charge spread through trap layer: 2.2437 V
shift, sheet at bottom of trap layer: 2.6314 V
```
